**Dipole of a fluorite HfO2(001) slab with partial outer oxygen planes**

A neutral slab with N Hf planes, outer oxygen occupancy f at the bottom and 1−f at the top has dipole per area μ = −(Q/A)(1−2f)Nc/2, which vanishes for f = 1/2. Here Q = 4e is the formal plane charge per surface cell, A = a²/2 is the cell area, c = a/2 is the Hf plane spacing and a is the lattice constant. The program asserts this dipole from explicit ion positions, and the interior field from Coulomb sums over a three-dimensional ion lattice, for f = 0, 1/2 and 1. The lattice sums agree with the formula to about 0.4% of the polar field. A covalent tight-binding slab, whose central Hf charge is only 3.65e, still shows the formal dipole growth of −1.00000 ea per layer when polar and no dipole when half-terminated. Altering one face gives a dipole that is the same for 20 and 21 Hf planes. Further assertions cover the potential step of a relaxed face, dielectric screening, the lowest harmonic of the potential of a striped face and the tunnelling exponent. For the 4.08 nm example film, taken as isolated and with faces that keep their formal charges, the output gives a statically screened polar field of 111 MV/cm and an occupancy error of 0.0225 of an oxygen plane at 5 MV/cm.

## Verification by program

```python
"""
Result under test: a neutral fluorite HfO2(001) slab with N Hf planes, outer
oxygen occupancy f (bottom) and 1-f (top), has the dipole per area
    mu = -(Q/A) (1-2f) N c/2,
so half an oxygen plane on each side removes the dipole that grows with N.
Q = 4 (formal plane charge per cell, units of e), A = a^2/2 (cell area),
c = a/2 (distance between Hf planes), a = cubic lattice constant.
Gaussian electrostatics; tests use a = 1 and e = 1, the example nm and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

Q, AREA, C = 4.0, 0.5, 0.5
T1, T2 = np.array([0.5, 0.5]), np.array([0.5, -0.5])
O_SITES = ((0.25, 0.25), (0.25, -0.25))


def fluorite_slab(n, bottom, top):
    """Ions of one surface cell; bottom/top list the occupied outer O sites."""
    ions = [(0.5 * (j % 2), 0.0, j * C, 4.0) for j in range(n)]
    for j in range(n + 1):
        kept = bottom if j == 0 else top if j == n else (0, 1)
        ions += [(*O_SITES[s], (j - 0.5) * C, -2.0) for s in kept]
    ions = np.array(ions)
    return ions[:, :3], ions[:, 3]


def bare_field(f):
    return 2 * np.pi * Q * (1 - 2 * f) / AREA


CASES = {0.0: ((), (0, 1)), 0.5: ((0,), (0,)), 1.0: ((0, 1), ())}

# --- dipole from explicit ions, and formal charge of the all-oxygen slab ---
for n in (3, 4, 9):
    for f, (bottom, top) in CASES.items():
        pos, q = fluorite_slab(n, bottom, top)
        assert abs(q.sum()) < 1e-12
        assert abs(q @ pos[:, 2] + Q * (1 - 2 * f) * n * C / 2) < 1e-10
full_charge = fluorite_slab(6, (0, 1), (0, 1))[1].sum()
assert abs(full_charge + Q) < 1e-12


# --- interior field from direct Coulomb sums over a wide 3D ion lattice ---
def lattice_field(bottom, top, radius):
    """Field between two central Hf sites; Gaussian lateral envelope."""
    pos, q = fluorite_slab(4, bottom, top)
    m = int(4.2 * radius / np.sqrt(0.5)) + 1
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    x0, y0 = i * T1[0] + j * T2[0], i * T1[1] + j * T2[1]
    phi = np.zeros(2)
    for (px, py, pz), charge in zip(pos, q):
        x, y = x0 + px, y0 + py
        weight = charge * np.exp(-(x * x + y * y) / radius**2)
        for k, site in enumerate((pos[1], pos[2])):
            r = np.sqrt((x - site[0])**2 + (y - site[1])**2
                        + (pz - site[2])**2)
            r[r < 1e-9] = np.inf      # leave out the ion at the site itself
            phi[k] += np.sum(weight / r)
    return (phi[0] - phi[1]) / C


lattice_result = {}
for f, (bottom, top) in CASES.items():
    # the finite width enters as 1/radius; two radii remove that term
    value = (2 * lattice_field(bottom, top, 32.0)
             - lattice_field(bottom, top, 16.0))
    lattice_result[f] = value
    # remaining error is of order (slab thickness / radius)^2
    assert abs(value - bare_field(f)) < 0.01 * bare_field(0.0)


# --- covalent tight-binding slab: do formal charges still count? ---
def tb_slab(n, bottom, top, top_shift=0.0, hop=0.5, mesh=6):
    """Dipole per cell and central Hf charge; levels +1 (Hf), -1 (O)."""
    pos, formal = fluorite_slab(n, bottom, top)
    is_o = formal < 0
    level = np.where(is_o, -1.0, 1.0)
    level[pos[:, 2] > (n - 1) * C + 0.1] += top_shift
    bonds = []
    for i in range(-2, 3):
        for j in range(-2, 3):
            shift = np.append(i * T1 + j * T2, 0.0)
            d = pos[None, :, :] + shift - pos[:, None, :]
            near = np.abs(np.linalg.norm(d, axis=2) - np.sqrt(3) / 4) < 1e-6
            if near.any():
                bonds.append((i, j, near))
    electrons = np.zeros(len(pos))
    ks = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
    for k1 in ks:
        for k2 in ks:
            h = np.diag(level).astype(complex)
            for i, j, near in bonds:
                h += hop * near * np.exp(1j * (k1 * i + k2 * j))
            energy, vec = np.linalg.eigh(h)
            filled = int(is_o.sum())
            assert energy[filled] - energy[filled - 1] > 0.5
            electrons += 2 * np.sum(np.abs(vec[:, :filled])**2, axis=1)
    charge = np.where(is_o, 0.0, 4.0) - electrons / mesh**2
    assert abs(charge.sum()) < 1e-9
    return charge @ pos[:, 2], charge[n // 2]


polar_20, hf_charge = tb_slab(20, *CASES[0.0])
polar_21, _ = tb_slab(21, *CASES[0.0])
polar_growth = polar_21 - polar_20
assert abs(polar_growth + Q * C / 2) < 1e-4
partial_growth = -hf_charge * C / 2
assert abs(partial_growth - polar_growth) > 0.05
half_dipoles = [tb_slab(n, (0,), (s,))[0] for n in (20, 21) for s in (0, 1)]
assert max(map(abs, half_dipoles)) < 1e-8
altered = [tb_slab(n, (0,), (0,), top_shift=-0.6)[0] for n in (20, 21)]
assert abs(altered[0]) > 1e-3 and abs(altered[1] - altered[0]) < 1e-4

# --- one relaxed face: potential step outside, no mean field inside ---
pos, q = fluorite_slab(8, (0,), (0,))
z = pos[:, 2].copy()
u_test = 0.02
z[np.argmax(z)] += u_test


def plane_potential(height):
    return -2 * np.pi / AREA * np.sum(q * np.abs(height - z))


step = plane_potential(50.0) - plane_potential(-50.0)
assert abs(step + 4 * np.pi * (Q / 2) * u_test / AREA) < 1e-9
assert abs(plane_potential(1.1) - plane_potential(1.1 + C)) < 1e-9


# --- finite-difference Poisson equation with a dielectric ---
def solve_poisson(h, eps_face, sheet, g):
    """Potential of sheets varying as cos(g x); zero flux at the right end."""
    n = len(sheet)
    left, right = eps_face[:-1] / h, eps_face[1:] / h
    right = right.copy()
    right[-1] = 0.0
    eps_node = 0.5 * (eps_face[:-1] + eps_face[1:])
    band = np.zeros((3, n))
    band[0, 1:] = right[:-1]
    band[1] = -left - right - g * g * h * eps_node
    band[2, :-1] = left[1:]
    return solve_banded((1, 1), band, -4 * np.pi * sheet)


eps_static, eps_electronic = 25.0, 5.0
faces, sheets = np.ones(1001), np.zeros(1000)
faces[301:701] = eps_static           # film between nodes 300 and 700
sheets[300], sheets[700] = 1.0, -1.0
phi = solve_poisson(0.01, faces, sheets, 0.0)
assert abs((phi[300] - phi[700]) / 4.0 / (4 * np.pi / eps_static) - 1) < 1e-6

faces, sheets = np.ones(6002), np.zeros(6001)
faces[3001:] = eps_static
sheets[3000] = 1.0
phi = solve_poisson(0.005, faces, sheets, 1.0)
assert abs(phi[3000] / (4 * np.pi / (1 + eps_static)) - 1) < 1e-4

stripe_factor = 4 / np.pi
overlap = quad(lambda t: np.sign(np.cos(t)) * np.cos(t), 0, 2 * np.pi,
               points=[np.pi / 2, 3 * np.pi / 2])[0] / np.pi
assert abs(overlap - stripe_factor) < 1e-8

# --- worked example: rough typical values for a HfO2 gate film ---
a_nm, n_hf, gap, breakdown = 0.51, 16, 5.7, 5.0
barrier, mass_ratio, relax_nm, temperature = 1.5, 0.15, 0.01, 400.0
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # e^2 in eV nm
area, thickness = a_nm**2 / 2, n_hf * a_nm / 2
sigma = Q / 2 / area                                    # e per nm^2
to_uc = const.e * 1e6 / 1e-14                           # e/nm^2 to uC/cm^2
field_bare = 4 * np.pi * e2 * sigma                     # V/nm
field_static = field_bare / eps_static
field_clamped = field_bare / eps_electronic
delta = breakdown / 10 * eps_static * area / (4 * np.pi * e2 * Q)
moved_oxygen = 2 * delta / area * 1e14                  # per cm^2
step_bare = 4 * np.pi * e2 * (Q / 2) * relax_nm / area
step_screened = step_bare / eps_electronic
sigma_1 = stripe_factor * sigma
wave_limit = 8 * np.pi * e2 * sigma_1 / (gap * (1 + eps_static))
stripe_limit = 2 * np.pi / wave_limit
decay = a_nm / (2 * np.pi * np.sqrt(2))

mass = mass_ratio * const.m_e
force = const.e * breakdown * 1e8                       # N
height = barrier * const.e
exit_nm = barrier / (breakdown / 10)
assert exit_nm < thickness
exponent = 4 * np.sqrt(2 * mass) * height**1.5 / (3 * const.hbar * force)
wkb = quad(lambda s: 2 * np.sqrt(2 * mass * height * (1 - s)) / const.hbar
           * height / force, 0, 1)[0]
assert abs(wkb / exponent - 1) < 1e-6

print("TESTS (a = 1, e = 1)")
for f in CASES:
    print(f"f = {f:.1f}: lattice-sum field {lattice_result[f]:.3f} e/a^2,"
          f" formula {bare_field(f):.3f} e/a^2")
print(f"Formal charge, full O on both sides: {full_charge:.0f} e per cell")
print(f"Tight binding: central Hf charge {hf_charge:.3f} e")
print(f"Polar dipole growth per layer: {polar_growth:.5f} e a per cell")
print(f"Growth from partial charges alone: {partial_growth:.5f} e a per cell")
print(f"Largest half-terminated dipole: {max(map(abs, half_dipoles)):.1e} e a")
print(f"One face altered, N = 20: {altered[0]:.5f} e a per cell")
print(f"One face altered, N = 21: {altered[1]:.5f} e a per cell")
print("EXAMPLE INPUTS (rough typical values)")
print(f"Lattice constant: {a_nm:.2f} nm; Hf planes: {n_hf}")
print(f"Dielectric constants: static {eps_static:.0f},"
      f" electronic {eps_electronic:.0f}")
print(f"Gap: {gap:.1f} eV; breakdown field: {breakdown:.1f} MV/cm")
print(f"Barrier: {barrier:.1f} eV; tunnelling mass: {mass_ratio:.2f} m")
print(f"One-sided relaxation: {relax_nm:.3f} nm; T: {temperature:.0f} K")
print("EXAMPLE RESULTS")
print(f"Surface cell area: {area:.4f} nm^2")
print(f"Film thickness N c: {thickness:.2f} nm")
print(f"Polar face charge: {sigma:.2f} e/nm^2 = {sigma * to_uc:.1f} uC/cm^2")
print(f"Polar field, unscreened: {10 * field_bare:.0f} MV/cm")
print(f"Polar field, static screening: {10 * field_static:.1f} MV/cm")
print(f"Polar voltage, static screening: {field_static * thickness:.1f} V")
print(f"Gap closes at (static screening): {gap / field_static:.2f} nm")
print(f"Gap closes at (electronic screening): {gap / field_clamped:.2f} nm")
print(f"Occupancy error reaching breakdown: {delta:.4f} of an O plane")
print(f"Misplaced oxygen at that error: {moved_oxygen:.2e} cm^-2")
print("NEGLECTED EFFECTS")
print(f"Relaxation step, unscreened: {step_bare:.2f} V")
print(f"Relaxation step, electronic screening: {step_screened:.2f} V")
print(f"Field if that step is shorted: {10 * step_screened / thickness:.2f}"
      " MV/cm")
print(f"Decay length of (1x1) lateral pattern: {decay:.4f} nm")
print(f"Stripe period whose lowest-harmonic swing equals gap: {stripe_limit:.2f} nm")
print(f"Tunnelling distance at breakdown field: {exit_nm:.2f} nm")
print(f"Tunnelling exponent: {exponent:.2f}; factor {np.exp(-exponent):.1e}")
print(f"Thermal energy: {const.k * temperature / const.e:.4f} eV")
print("all tests passed")
```

Running it gives:

```
TESTS (a = 1, e = 1)
f = 0.0: lattice-sum field 50.078 e/a^2, formula 50.265 e/a^2
f = 0.5: lattice-sum field -0.010 e/a^2, formula 0.000 e/a^2
f = 1.0: lattice-sum field -50.098 e/a^2, formula -50.265 e/a^2
Formal charge, full O on both sides: -4 e per cell
Tight binding: central Hf charge 3.647 e
Polar dipole growth per layer: -1.00000 e a per cell
Growth from partial charges alone: -0.91167 e a per cell
Largest half-terminated dipole: 5.7e-14 e a
One face altered, N = 20: -0.01296 e a per cell
One face altered, N = 21: -0.01296 e a per cell
EXAMPLE INPUTS (rough typical values)
Lattice constant: 0.51 nm; Hf planes: 16
Dielectric constants: static 25, electronic 5
Gap: 5.7 eV; breakdown field: 5.0 MV/cm
Barrier: 1.5 eV; tunnelling mass: 0.15 m
One-sided relaxation: 0.010 nm; T: 400 K
EXAMPLE RESULTS
Surface cell area: 0.1300 nm^2
Film thickness N c: 4.08 nm
Polar face charge: 15.38 e/nm^2 = 246.4 uC/cm^2
Polar field, unscreened: 2783 MV/cm
Polar field, static screening: 111.3 MV/cm
Polar voltage, static screening: 45.4 V
Gap closes at (static screening): 0.51 nm
Gap closes at (electronic screening): 0.10 nm
Occupancy error reaching breakdown: 0.0225 of an O plane
Misplaced oxygen at that error: 3.45e+13 cm^-2
NEGLECTED EFFECTS
Relaxation step, unscreened: 2.78 V
Relaxation step, electronic screening: 0.56 V
Field if that step is shorted: 1.36 MV/cm
Decay length of (1x1) lateral pattern: 0.0574 nm
Stripe period whose lowest-harmonic swing equals gap: 1.31 nm
Tunnelling distance at breakdown field: 3.00 nm
Tunnelling exponent: 9.72; factor 6.0e-05
Thermal energy: 0.0345 eV
all tests passed
```
